# Why a Neutral Binary Electrolyte Need Not Obey Laplace's Equation

Silver is deposited on a cathode from a silver nitrate solution. Next to the cathode lies a layer of stagnant liquid, and silver ions must cross it to reach the metal. How large is the drop in electric potential across this layer? The liquid is electrically neutral to very high accuracy, which suggests setting the charge density $\rho$ to zero in Poisson's equation,

$$\varepsilon\nabla^2\phi=-\rho ,$$

so that $\nabla^2\phi=0$. In a flat layer the potential $\phi$ would then be a straight line, and the drop would be current times thickness over conductivity. For the layer worked out below, this gives 21 mV where the transport equations give 59 mV.

## The counter-example: a steady plating layer

Let $x$ run from $0$ at the well-mixed bulk to $\delta$ at the cathode, with current density $i>0$ towards the cathode. The salt is dilute, the temperature uniform, the diffusivities $D_+$ and $D_-$ constant, and no reaction occurs in the liquid. The notation is SI, with concentrations per mole. $F$ is the Faraday constant and $V_T=RT/F$ the thermal voltage. A prime means $d/dx$.

Each ion diffuses down its concentration gradient and drifts in the field. For charge numbers $+1$ and $-1$ the molar fluxes are

$$N_+=-D_+\left(c_+'+\frac{c_+\phi'}{V_T}\right),\qquad N_-=-D_-\left(c_-'-\frac{c_-\phi'}{V_T}\right).$$

Outside the thin double layers at the electrodes, neutrality permits $c_+=c_-=c$ in these expressions. How small the neglected difference is will be checked afterwards.

Nitrate neither deposits nor dissolves. In the steady state its flux is uniform and vanishes at the cathode, so it vanishes throughout the layer:

$$c'-\frac{c\,\phi'}{V_T}=0\quad\Longrightarrow\quad \phi'=V_T\frac{c'}{c}.$$

The field holds nitrate back against diffusion. Putting this $\phi'$ into the silver flux gives

$$N_+=-D_+(c'+c')=-2D_+c',\qquad i=FN_+=-2FD_+c'.$$

Half of the silver flux is diffusion and half is migration. Since $i$ is uniform, $c'$ is constant. With $c=c_b$ at $x=0$,

$$c=c_b-\frac{i\,x}{2FD_+}=c_b\left(1-\frac{jx}{\delta}\right),\qquad j=\frac{i}{i_{\lim}},\qquad i_{\lim}=\frac{2FD_+c_b}{\delta}.$$

The limiting current $i_{\lim}$ is the current at which the surface concentration reaches zero. Integrating $\phi'=V_Tc'/c$ with $\phi(0)=0$ gives

$$\phi=V_T\ln\frac{c}{c_b}=V_T\ln\left(1-\frac{jx}{\delta}\right).$$

Because $c''=0$, one more derivative yields

$$\phi''=V_T\left(\frac{c''}{c}-\frac{c'^2}{c^2}\right)=-V_T\left(\frac{c'}{c}\right)^2 .$$

This is nonzero whenever current flows. Laplace's equation fails in a layer whose ion concentrations were set equal at the outset.

### The charge that neutrality neglects

Poisson's equation now gives the charge that accompanies this potential:

$$\rho=-\varepsilon\phi''=\varepsilon V_T\left(\frac{c'}{c}\right)^2 .$$

Compare it with the charge density $Fc$ of the cations alone. At the cathode $c=c_b(1-j)$ and $|c'|=jc_b/\delta$, so

$$\frac{\rho}{Fc}=\Lambda\,\frac{j^2}{(1-j)^3},\qquad \Lambda=\frac{\varepsilon V_T}{Fc_b\delta^2}.$$

Take $c_b=0.10$ mol/L, $\delta=100$ µm, a relative permittivity of 78 and $j=0.9$. Then $\rho=0.144$ C/m³ at the cathode, a fraction $1.5\times10^{-7}$ of $Fc$. Dividing this fraction by $0.9^2/0.1^3=810$ gives $\Lambda\approx2\times10^{-10}$.

The error in the first argument is now visible. With $\xi=x/\delta$ and $\psi=\phi/V_T$, Poisson's equation reads

$$\frac{d^2\psi}{d\xi^2}=-\frac{1}{\Lambda}\,\frac{c_+-c_-}{c_b}.$$

The concentration difference is tiny, but it is multiplied by about $5\times10^{9}$, and at $j=0.9$ the product runs from 0.8 at the bulk edge to 81 at the cathode. Neutrality means $|c_+-c_-|\ll c$. That justifies replacing $c_-$ by $c_+$ where a concentration appears by itself, as in the fluxes. It does not justify dropping the difference where it carries a huge factor. The potential follows from transport, and Poisson's equation then supplies the small charge.

The formula also shows where neutrality itself gives out. The ratio $\rho/(Fc)$ reaches order one when $(1-j)^3\sim\Lambda$, that is, when $1-j\sim6\times10^{-4}$. Closer than this to the limiting current, a space-charge region forms at the cathode and the solution above is no longer valid there.

### The size of the voltage error

The same drop can be divided into two parts. Adding the ionic currents without using $N_-=0$ gives

$$i=F(N_+-N_-)=-\kappa\phi'-F(D_+-D_-)c',\qquad \kappa=\frac{F(D_++D_-)c}{V_T}.$$

The first term is ohmic, with a conductivity $\kappa$ proportional to the local concentration. The second is a current carried by diffusion when the two ions diffuse at different rates. Solving for the field,

$$-\phi'=\frac{i}{\kappa}+\beta V_T\frac{c'}{c},\qquad \beta=\frac{D_+-D_-}{D_++D_-}.$$

Since $i=-2FD_+c'$, the ohmic field is $-\dfrac{2D_+}{D_++D_-}V_T\dfrac{c'}{c}$. The integral of $c'/c$ across the layer is $\ln(1-j)$, which is negative. The two drops, counted positive from bulk to cathode, are

$$U_{\rm ohm}=-\frac{2D_+}{D_++D_-}V_T\ln(1-j),\qquad U_{\rm diff}=\beta V_T\ln(1-j).$$

Their sum is $U=-V_T\ln(1-j)$, because $2D_+-(D_+-D_-)=D_++D_-$. Laplace's equation with the bulk conductivity $\kappa_b$ gives instead

$$U_L=\frac{i\delta}{\kappa_b}=\frac{2D_+}{D_++D_-}V_T\,j .$$

Take as inputs $D_+=1.65\times10^{-5}$ and $D_-=1.90\times10^{-5}$ cm²/s. They are typical in size; their third figures are a choice made for the example. At 25 °C, $V_T=25.7$ mV, $\beta=-0.070$ and $i_{\lim}=31.8$ mA/cm². At $j=0.9$ the current is 28.7 mA/cm², and the bulk conductivity is 13.3 mS/cm, so

$$U_L=\frac{28.66\ \text{mA/cm}^2\times0.01\ \text{cm}}{13.33\ \text{mS/cm}}\approx 21.5\ \text{mV},\qquad U=25.7\ \text{mV}\times\ln10\approx59.2\ \text{mV}.$$

| $j$ | $U$ (mV) | $U_{\rm ohm}$ (mV) | $U_{\rm diff}$ (mV) | $U_L$ (mV) |
|---|---|---|---|---|
| 0.1 | 2.7 | 2.5 | 0.2 | 2.4 |
| 0.5 | 17.8 | 16.6 | 1.3 | 11.9 |
| 0.9 | 59.2 | 55.0 | 4.2 | 21.5 |

These are potential drops within the liquid. The voltage that a cell loses to the layer is larger. At a reversible silver electrode, the lower surface concentration shifts the electrode potential by a further $-V_T\ln(1-j)$ in the dilute model, which is another 59.2 mV at $j=0.9$.

At $j=0.9$ most of the discrepancy between $U$ and $U_L$ comes from the conductivity, which falls tenfold across the layer. The field rises accordingly from 2.3 to 23 V/cm. The diffusion part is modest here because silver and nitrate ions have similar diffusivities.

At low current $-\ln(1-j)\to j$, and the ratio tends to

$$\frac{U}{U_L}\to\frac{D_++D_-}{2D_+}=1.076 ,$$

not to one. The conductivity variation now affects the drop only at order $j^2$, but the concentration gradient is proportional to the current, so the diffusion part is of the same order as the ohmic part. A small steady current therefore does not restore the simple resistance.

## The general statement

Let the salt dissociate into $\nu_+$ cations of charge number $z_+>0$ and $\nu_-$ anions of charge number $z_-<0$, with $z_+\nu_++z_-\nu_-=0$. Keep the assumptions of a dilute, isothermal, stagnant liquid with constant diffusivities and no reactions in the liquid. Then, to leading order outside the double layers,

$$\nabla\cdot(\kappa\nabla\phi)+Fz_+\nu_+(D_+-D_-)\nabla^2c=0,\qquad \kappa=\frac{Fz_+\nu_+(z_+D_+-z_-D_-)}{V_T}\,c .$$

### Proof

The flux of ion $k$ is $\mathbf N_k=-D_k(\nabla c_k+z_kc_k\nabla\phi/V_T)$. Neutrality is used by writing $c_+=\nu_+c$ and $c_-=\nu_-c$. The current density $\mathbf i=F(z_+\mathbf N_++z_-\mathbf N_-)$ becomes

$$\mathbf i=-F(z_+\nu_+D_++z_-\nu_-D_-)\nabla c-\frac{F}{V_T}(z_+^2\nu_+D_++z_-^2\nu_-D_-)\,c\nabla\phi .$$

Now replace $z_-\nu_-$ by $-z_+\nu_+$. The first bracket becomes $z_+\nu_+(D_+-D_-)$. In the second, $z_-^2\nu_-=z_-(z_-\nu_-)=-z_-z_+\nu_+$, so that bracket is $z_+\nu_+(z_+D_+-z_-D_-)$. This is positive because $z_-<0$. Hence

$$\mathbf i=-\kappa\nabla\phi-Fz_+\nu_+(D_+-D_-)\nabla c .$$

Charge conservation is $\partial\rho/\partial t+\nabla\cdot\mathbf i=0$. The first term matters only on the charge relaxation time $\varepsilon/\kappa$. For the silver layer this is about 5 ns at the cathode surface, against a diffusion time of 5.7 s. On the slower scale $\nabla\cdot\mathbf i=0$, which is the stated equation.

Dividing by $Fz_+\nu_+(z_+D_+-z_-D_-)/V_T$ gives

$$\nabla\cdot(c\nabla\phi)=-\beta V_T\nabla^2c,\qquad \beta=\frac{D_+-D_-}{z_+D_+-z_-D_-}.$$

For a 1:1 salt this $\beta$ is the one used above. Expanding the left side as $c\nabla^2\phi+\nabla c\cdot\nabla\phi$ and dividing by $c$,

$$\nabla^2\phi=-\nabla\ln c\cdot\nabla\phi-\beta V_T\frac{\nabla^2c}{c}.$$

The first term on the right comes from the varying conductivity, the second from unequal diffusion.

### When Laplace's equation does hold

If $c$ is uniform, both terms vanish. This is the situation just after a current is switched on, once the charge has relaxed but before diffusion has acted. For the silver layer at 28.7 mA/cm², the initial drop is 21.5 mV. With the current held fixed, it rises to 59.2 mV over a time of the order of the diffusion time.

Uniform concentration is sufficient but not necessary: the right side also vanishes if $\nabla c$ is perpendicular to $\nabla\phi$ and $\nabla^2c=0$. Equal diffusivities are not sufficient. They make $\beta=0$ but leave $\nabla\cdot(c\nabla\phi)=0$, in which the conductivity still varies.

### The concentration must be found too

The potential equation contains $c$, so a second equation is needed. Conservation of each ion, divided by $\nu_+$ or $\nu_-$, reads

$$\frac{\partial c}{\partial t}=D_\pm\left[\nabla^2c+\frac{z_\pm}{V_T}\nabla\cdot(c\nabla\phi)\right].$$

Take the cation equation and insert $\nabla\cdot(c\nabla\phi)=-\beta V_T\nabla^2c$:

$$\frac{\partial c}{\partial t}=D_+(1-z_+\beta)\nabla^2c=D\nabla^2c,\qquad D=\frac{D_+D_-(z_+-z_-)}{z_+D_+-z_-D_-}.$$

The last form follows because the numerator of $1-z_+\beta$ is $z_+D_+-z_-D_--z_+D_++z_+D_-=(z_+-z_-)D_-$. The salt diffuses with a single coefficient, although its ions have two.

In a steady stagnant layer $\nabla^2c=0$, and the diffusion term drops out of the potential equation. It does not drop out of the problem. It remains in the expression for $\mathbf i$, and hence in the boundary condition that fixes $\nabla\phi$ at an electrode carrying a given current. This is how the 4.2 mV enters the silver example.

In a flowing liquid each flux gains a term $c_k\mathbf v$. Its contribution to the current is $F\mathbf v(z_+c_++z_-c_-)$, which neutrality makes negligible, so the potential equation is unchanged. For incompressible flow the steady salt balance becomes $D\nabla^2c=\mathbf v\cdot\nabla c$, and the diffusion term then generally survives in the potential equation as well.

## A second case: voltage without current

Setting $\mathbf i=0$ in the current law isolates the diffusion term:

$$\nabla\phi=-\beta V_T\nabla\ln c,\qquad \phi_2-\phi_1=-\beta V_T\ln\frac{c_2}{c_1}.$$

In one dimension with insulated ends, Laplace's equation would give a constant potential. Consider a junction across which hydrochloric acid falls from 0.1 to 0.01 mol/L. Rough diffusivities of $9.3\times10^{-5}$ cm²/s for H⁺ and $2.0\times10^{-5}$ cm²/s for Cl⁻ give $\beta=0.646$. The dilute side then stands at

$$-0.646\times25.7\ \text{mV}\times\ln0.1\approx+38\ \text{mV}$$

relative to the concentrated side. Hydrogen ions run ahead into the dilute liquid and charge it positively, until the field slows them and speeds the chloride enough for both to move together.

The silver layer shows the same effect when its current is interrupted. At the first moment the concentration profile is unchanged. Within the liquid, the ohmic 55 mV disappears with the current, while the diffusion part of about 4 mV remains and decays as the profile relaxes. Two silver probes, one on each side of the layer, would read about 63 mV at that moment, because their electrode potentials also differ by 59 mV.

## Checks without assumed neutrality

The fluxes can be solved together with Poisson's equation, leaving $c_+$ and $c_-$ independent. This was done for a salt with $z_+=2$, $z_-=-1$ and $D_-=3D_+$, with a current switched on at uniform concentration and a squared scaled Debye length, defined like $\Lambda$, of $10^{-4}$. At one instant during the transient, over the middle 80 % of the layer, the field agreed with the full current law to 0.005 % on a mesh of 200 cells, a figure that rises to 0.006 % on finer meshes. It departed by up to 49 % from $i/\kappa$ with the local conductivity, relative to that value. With equal diffusivities in a 1:1 salt, $i/\kappa$ was accurate to 0.02 %, yet the field still varied by a factor of 1.39 over the same region.

For the steady plating layer at $j=0.9$, with $c_+=c_-$ imposed only at the two ends, the drop differed from $V_T\ln10$ by $3.4\times10^{-3}V_T$ at $\Lambda=2\times10^{-5}$ and by $3.8\times10^{-4}V_T$ at $\Lambda=2\times10^{-6}$. The factor of 8.9 is close to the ten expected if the error is proportional to $\Lambda$. The sign and coefficient of the error depend on the condition chosen at the cathode end. The real layer has a $\Lambda$ some ten thousand times smaller still.

## How far the numbers apply to a real bath

The example represents an acid-free laboratory solution and assumes ideal dilute behaviour, which is only roughly true at 0.1 mol/L. An estimate of ion drag lowers the conductivity by about 16 % at 0.1 mol/L and 6 % at 0.01 mol/L. Using the lowered bulk conductivity at the same current would raise the Laplace drop from 21 to about 26 mV. Taken alone, an activity correction from the generic Davies equation, with the end concentrations held fixed, lowers the 59 mV by nearly 4 mV and the current by about 7 %. The activity coefficients of silver nitrate itself are lower, about 0.73 at 0.1 mol/L and 0.90 at 0.01 mol/L, and give about 5 mV and 10 %. This shift is as large as the diffusion part or larger, so the 4 mV should be read as a size and not as a precise prediction. The two corrections hold different things fixed. At the unchanged current of 28.7 mA/cm² the activity-corrected layer would run at 96 % or more of its lowered limiting current, and its drop would be well above 59 mV. The large gap between the two drops survives either way. Trace acid at a bulk pH of 5 would carry about 3 % of the conductivity at the surface, and Joule heating is at most a few millikelvin. Buoyancy is more serious: at a vertical cathode the depleted liquid would rise roughly 0.6 mm in one diffusion time, to within a factor of about two, which is several times the layer thickness. The stagnant layer therefore supposes a cathode facing down, with the lighter liquid at the top; in a stirred cell, $\delta$ is set by the flow. The flat surface is also an idealisation: near the limiting current a bump on the silver reaches into richer liquid and grows faster than its surroundings, so in a bath without levelling additives the deposit roughens and the one-dimensional solution describes only its early, smooth stage.

Many baths also contain a large excess of ions that do not react at the electrode. The binary equation then no longer applies, and the current law becomes $\mathbf i=-\kappa\nabla\phi-F\sum_kz_kD_k\nabla c_k$. Near the cathode the diffusion sum can still be comparable with $\mathbf i$, but both are divided by a large and nearly uniform $\kappa$. The drop across the layer is then small, of order $V_T$ times the ratio of metal-ion to inert-ion concentration. Laplace's equation is a sound approximation in the well-mixed bulk of such a bath because the composition there is uniform, not merely because the liquid is neutral.

The numerical output below lists the values used here; its "true drop" means the drop $U$ of the neutral dilute model.

## Values computed for the example and the checks

```
INPUTS (rough typical values)
temperature 298.15 K; V_T = 25.69 mV
D(Ag+) = 1.65e-05, D(NO3-) = 1.90e-05 cm2/s
bulk salt 0.10 mol/L; layer 100 um; relative permittivity 78
SILVER PLATING LAYER
beta = -0.0704; salt diffusivity = 1.766e-05 cm2/s
diffusion time layer^2/D = 5.66 s
limiting current = 31.84 mA/cm2
i/i_lim 0.1: true drop 2.71 mV = ohmic 2.52 + diffusion 0.19; Laplace 2.39 mV
i/i_lim 0.5: true drop 17.81 mV = ohmic 16.55 + diffusion 1.25; Laplace 11.94 mV
i/i_lim 0.9: true drop 59.16 mV = ohmic 54.99 + diffusion 4.17; Laplace 21.49 mV
true/Laplace drop: 1.076 at low current, 2.752 at i/i_lim 0.9
at i/i_lim 0.9: current 28.66 mA/cm2, surface salt 0.010 mol/L
conductivity: bulk 13.33, surface 1.33 mS/cm
field: bulk edge 2.31, surface 23.12 V/cm
ACID DILUTION AT ZERO CURRENT (HCl, 0.1 to 0.01 mol/L)
D(H+) = 9.3e-05, D(Cl-) = 2.0e-05 cm2/s; beta = 0.646
dilute side minus concentrated side = +38.2 mV
NEGLECTED EFFECTS (silver case at i/i_lim 0.9)
charge density at surface = 0.144 C/m3; divided by F c: 1.5e-07
Debye length at surface salt level = 3.03 nm
activity (Davies, equal ion coefficients, same end salt levels): drop 59.2 -> 55.5 mV
  current for those salt levels changes by -6.7 %
  acid junction with the same correction = 35.8 mV
conductivity loss by ion drag (Onsager, damped) at 0.10 mol/L = 16 %
conductivity loss by ion drag (Onsager, damped) at 0.01 mol/L = 6 %
trace acid (bulk pH 5, H+ not discharged): share of surface conductivity = 2.6 %
Joule heating, upper estimate = 2.8 mK
vertical cathode: buoyant speed ~ 0.10 mm/s, path in one diffusion time ~ 0.6 mm
TESTS AGAINST PNP (neutrality not imposed)
2:1 salt, field error: full law 0.005 %, Ohm's law alone 49.4 %
divergence balance error = 0.13 %; early Laplace error = 0.000 %
equal diffusivities: Ohm error 0.016 %, field max/min 1.39
zero-current jump: PNP 1.4871, formula 1.4874 (units of V_T)
steady layer: drop errors 3.4e-03, 3.8e-04 V_T; ratio 8.9 for tenfold delta2
```
